# One valley or six: a Hartree-Fock crossing for the electron gas: a numerical check

```python
"""Hartree-Fock crossing of one and six equally filled isotropic valleys.

Result under test: in effective atomic units the spin-unpolarized one-valley
state and the equal six-valley state have the same energy at
    r_c = (2 pi/5) (9 pi/4)^(1/3) (1 + 6^(-1/3)),
six valleys being lower below r_c and one valley above it.
r_s: density parameter of the TOTAL density n, 4 pi r_s^3 n / 3 = 1.
A component is one spin direction in one valley; an unpolarized valley has two.
Energies are per electron; intervalley exchange is left out of the model.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from pyscf.dft import libxc

pi = np.pi


def gauss(count, low, high):
    x, w = np.polynomial.legendre.leggauss(count)
    return low + (high - low) * (x + 1) / 2, w * (high - low) / 2


# Averages over a unit Fermi sphere, by quadrature from their definitions.
# mean_ray: mean distance from an interior point to the surface; it is what
# remains of the exchange integral of 1/|k-k'|^2 after the radial integration.
k, wk = gauss(300, 0, 1)
mu, wmu = gauss(300, -1, 1)
mean_k2 = np.sum(wk * k**4) / np.sum(wk * k**2)
K, MU = np.meshgrid(k, mu, indexing="ij")
ray = -K * MU + np.sqrt(1 - K**2 * (1 - MU**2))
mean_ray = np.einsum("i,j,ij->", 3 * wk * k**2, wmu / 2, ray)
assert abs(mean_k2 - 3 / 5) < 1e-12
assert abs(mean_ray - 3 / 4) < 1e-5


def density(rs):
    return 3 / (4 * pi * rs**3)


def parts(rs, components):
    """Kinetic and exchange energy per electron, equal filling."""
    kf = (6 * pi**2 * density(rs) / components) ** (1 / 3)
    return mean_k2 * kf**2 / 2, -kf * mean_ray / pi


def energy(rs, components):
    return sum(parts(rs, components))


def component_energy(n):
    """Energy per volume of one component of density n."""
    kf = (6 * pi**2 * n) ** (1 / 3)
    return n * (mean_k2 * kf**2 / 2 - kf * mean_ray / pi)


def crossing(c1, c2):
    return brentq(lambda r: energy(r, c1) - energy(r, c2), 0.5, 20)


# The crossing: root of the quadrature energies against the closed formula.
ratio = (2 * pi / 5) * (9 * pi / 4) ** (1 / 3)
r_formula = ratio * (1 + 6 ** (-1 / 3))
r_c = crossing(2, 12)
assert abs(r_c - r_formula) < 1e-4
assert energy(0.9 * r_c, 12) < energy(0.9 * r_c, 2)
assert energy(1.1 * r_c, 2) < energy(1.1 * r_c, 12)

# Successive crossings from g to g-1 unpolarized valleys.
ladder = [crossing(2 * g, 2 * g - 2) for g in range(6, 1, -1)]
for g, r in zip(range(6, 1, -1), ladder):
    assert abs(r - ratio * (g ** (-1 / 3) + (g - 1) ** (-1 / 3))) < 1e-4


def partitions(total, slots, largest):
    """All non-increasing fillings of the slots by whole units."""
    if slots == 0:
        if total == 0:
            yield ()
        return
    for first in range(min(total, largest), -1, -1):
        if first * slots < total:
            break
        for rest in partitions(total - first, slots - 1, first):
            yield (first,) + rest


def best_filling(rs, fillings, spins):
    """Lowest filling; each slot holds `spins` equal components."""
    units = fillings[0].sum()
    n = density(rs)
    table = spins * component_energy(n * np.arange(units + 1) / units / spins)
    return fillings[np.argmin(table[fillings].sum(axis=1))]


# Unequal fillings: do the minima really have equal occupied valleys?
valley_fill = np.array(list(partitions(60, 6, 60)))
edges = [ladder[0] - 0.3] + ladder + [ladder[-1] + 1.0]
for i, g in enumerate(range(6, 0, -1)):
    best = best_filling((edges[i] + edges[i + 1]) / 2, valley_fill, 2)
    assert list(best) == [60 // g] * g + [0] * (6 - g)
best_at_rc = best_filling(r_c, valley_fill, 2)
valleys_at_rc = np.count_nonzero(best_at_rc)
assert valleys_at_rc == 2

# Spin free as well: twelve components.
spin_fill = np.array(list(partitions(24, 12, 24)))
components_at_rc = np.count_nonzero(best_filling(r_c, spin_fill, 1))
assert components_at_rc == 4
window = crossing(3, 2), crossing(2, 1)
middle = best_filling(sum(window) / 2, spin_fill, 1)
assert list(middle) == [12, 12] + [0] * 10


# Local stability of equal six-valley filling against a small transfer.
def transfer_cost(rs, step=1e-3):
    n = density(rs)

    def valley(f):
        return 2 * component_energy(n * f / 2) / n
    return (valley(1 / 6 + step) + valley(1 / 6 - step)
            - 2 * valley(1 / 6)) / step**2


r_local = brentq(transfer_cost, 1.5, 8)
assert abs(r_local - 2.5 * ratio * 6 ** (-1 / 3)) < 1e-3
assert transfer_cost(0.9 * r_local) > 0 > transfer_cost(1.1 * r_local)


# Ring (RPA) correlation energy from the imaginary-frequency response.
def ring_energy(rs, components, count=200):
    n = density(rs)
    kf = (6 * pi**2 * n / components) ** (1 / 3)
    t, w = gauss(count, 0, 1)
    x, wx = t / (1 - t), w / (1 - t) ** 2
    q, u = np.meshgrid(x, x, indexing="ij")
    log_term = np.log1p(2 * q / ((1 - q / 2) ** 2 + u**2))
    bracket = (1 + (1 + u**2 - q**2 / 4) / (2 * q) * log_term
               - u * (np.arctan((1 + q / 2) / u)
                      + np.arctan((1 - q / 2) / u)))
    response = components * kf / (4 * pi**2) * bracket
    strength = 4 * pi / (kf * q) ** 2 * response
    integrand = q**3 * (np.log1p(strength) - strength)
    total = np.einsum("i,j,ij->", wx, wx, integrand)
    return kf**5 / (4 * pi**3 * n) * total


# The library curve is a fit to RPA data, hence the 1.5 mHartree tolerance.
for rs in (2.0, r_c):
    fit = libxc.eval_xc(",LDA_C_VWN_RPA", np.array([density(rs)]),
                        spin=0, deriv=0)[0][0]
    assert abs(ring_energy(rs, 2) - fit) < 1.5e-3
for comps in (2, 12):
    assert abs(ring_energy(r_c, comps)
               - ring_energy(r_c, comps, 130)) < 1e-4
ring1, ring6 = ring_energy(r_c, 2), ring_energy(r_c, 12)
assert ring6 < ring1

# Rough n-type silicon parameters.
m_long, m_trans, eps = 0.92, 0.19, 11.7
lattice_nm, valley_position = 0.543, 0.85
mass = (m_long * m_trans**2) ** (1 / 3)
bohr_nm = const.physical_constants["Bohr radius"][0] * 1e9
hartree_mev = const.physical_constants["Hartree energy in eV"][0] * 1e3
a_nm = bohr_nm * eps / mass
h_mev = hartree_mev * mass / eps**2


def to_cm3(rs):
    return density(rs) / a_nm**3 * 1e21


def to_rs(n_cm3):
    return (3 / (4 * pi * n_cm3 * 1e-21)) ** (1 / 3) / a_nm


def fermi_mev(rs, components):
    return h_mev * (6 * pi**2 * density(rs) / components) ** (2 / 3) / 2


# Mass anisotropy, with the Fermi surface held at the band-mass shape:
# common factor on exchange, closed form against sampling
# of ray lengths inside the ellipsoidal Fermi surface.
gt, gl = m_trans / mass, m_long / mass
aniso = np.arctan(np.sqrt((gl - gt) / gt)) / np.sqrt(gt * (gl - gt))
rng = np.random.default_rng(7)
samples = 1_000_000
p = rng.normal(size=(samples, 3))
p *= (rng.random(samples) ** (1 / 3) / np.linalg.norm(p, axis=1))[:, None]
d = rng.normal(size=(samples, 3))
d /= np.linalg.norm(d, axis=1)[:, None]
d /= np.sqrt([gt, gt, gl])
pd, dd, pp = (p * d).sum(1), (d * d).sum(1), (p * p).sum(1)
lengths = (-pd + np.sqrt(pd**2 + dd * (1 - pp))) / dd
aniso_sampled = lengths.mean() / mean_ray
assert abs(aniso_sampled - aniso) < 3e-3   # sampling error is below 1e-3
r_aniso = brentq(lambda r: parts(r, 2)[0] - parts(r, 12)[0]
                 + aniso * (parts(r, 2)[1] - parts(r, 12)[1]), 1, 10)
assert abs(r_aniso - r_formula / aniso) < 1e-3

# Donor potential, temperature, intervalley exchange.
mott_cm3 = (0.25 / a_nm) ** 3 * 1e21
kb_mev = const.k / const.e * 1e3
thermal_nm = const.h / np.sqrt(2 * pi * mass * const.m_e * const.k * 300) * 1e9
phase_density = to_cm3(r_c) * 1e-21 * thermal_nm**3 / 2
q_min = 2 * (1 - valley_position) * 2 * pi / lattice_nm
coulomb = hartree_mev * bohr_nm
intervalley = (0.5 * 5 * to_cm3(r_c) * 1e-21 / 12
               * 4 * pi * coulomb / q_min**2)
assert to_cm3(r_c) < mott_cm3

print("Effective atomic units (H = effective Hartree)")
print(f"mean k^2 / kF^2, mean ray / kF: {mean_k2:.5f}, {mean_ray:.5f}")
print(f"ratio A/B: {ratio:.5f}")
print(f"crossing r_c, formula: {r_formula:.5f}")
print(f"crossing r_c, quadrature and root: {r_c:.5f}")
for g in (1, 2, 6):
    t, x = parts(r_c, 2 * g)
    print(f"at r_c, {g} valley(s): kinetic {t:.5f}, exchange {x:.5f},"
          f" sum {t + x:.5f} H")
print("crossings 6-5, 5-4, 4-3, 3-2, 2-1 valleys:",
      ", ".join(f"{r:.4f}" for r in ladder))
print(f"lowest unpolarized filling at r_c: {valleys_at_rc} valleys")
print(f"lowest filling at r_c, spin free: {components_at_rc} components")
print(f"two components lowest for r_s: {window[0]:.4f} to {window[1]:.4f}")
print(f"six-valley local instability at r_s: {r_local:.4f}")
print("Rough n-type silicon parameters")
print(f"masses long., transv.: {m_long}, {m_trans} m0; eps: {eps}")
print(f"isotropic mass: {mass:.4f} m0")
print(f"effective Bohr radius: {a_nm:.4f} nm")
print(f"effective Hartree: {h_mev:.3f} meV")
print(f"density at r_c: {to_cm3(r_c):.3e} cm^-3")
print(f"energy of both states at r_c: {energy(r_c, 2) * h_mev:.3f} meV")
for n_cm3 in (2e19, 3e17):
    rs = to_rs(n_cm3)
    e1, e6 = energy(rs, 2) * h_mev, energy(rs, 12) * h_mev
    print(f"n = {n_cm3:.0e} cm^-3: r_s = {rs:.4f}")
    print(f"  E(1) {e1:.3f}, E(6) {e6:.3f}, E(1)-E(6) {e1 - e6:.3f} meV")
    print(f"  Fermi energy, six valleys: {fermi_mev(rs, 12):.3f} meV")
print("Neglected effects")
print(f"ring correlation at r_c, 1 valley: {ring1:.5f} H")
print(f"ring correlation at r_c, 6 valleys: {ring6:.5f} H")
print(f"correlation gain of six valleys: {(ring1 - ring6) * h_mev:.3f} meV")
for rs in (r_c, to_rs(3e17), 10.0, 20.0):
    hf = energy(rs, 2) - energy(rs, 12)
    total = hf + ring_energy(rs, 2) - ring_energy(rs, 12)
    print(f"r_s {rs:.3f}: E(1)-E(6) HF {hf:.5f}, HF+ring {total:.5f} H")
print(f"anisotropy factor, formula: {aniso:.4f}; sampled: {aniso_sampled:.4f}")
print(f"crossing with anisotropic mass, fixed shape: r_s = {r_aniso:.4f},"
      f" n = {to_cm3(r_aniso):.3e} cm^-3")
print(f"Mott-rule density: {mott_cm3:.3e} cm^-3, r_s = {to_rs(mott_cm3):.4f}")
print(f"hydrogenic donor binding energy: {h_mev / 2:.2f} meV")
for g in (1, 6):
    ef = fermi_mev(r_c, 2 * g)
    print(f"Fermi energy at r_c, {g} valley(s): {ef:.3f} meV"
          f" = {ef / kb_mev:.1f} K")
print(f"kT at 300 K: {300 * kb_mev:.2f} meV;"
      f" kT ln 6: {300 * kb_mev * np.log(6):.2f} meV")
print(f"n lambda^3 / 2 at r_c, 300 K, one valley: {phase_density:.4f}")
print(f"smallest valley separation: {q_min:.3f} nm^-1"
      f" (a = {lattice_nm} nm, minimum at {valley_position})")
print(f"intervalley exchange at r_c, upper estimate: {intervalley:.3f} meV")
print("every check passed")
```

Output:

```
Effective atomic units (H = effective Hartree)
mean k^2 / kF^2, mean ray / kF: 0.60000, 0.75000
ratio A/B: 2.41169
crossing r_c, formula: 3.73889
crossing r_c, quadrature and root: 3.73889
at r_c, 1 valley(s): kinetic 0.07904, exchange -0.12254, sum -0.04350 H
at r_c, 2 valley(s): kinetic 0.04979, exchange -0.09726, sum -0.04747 H
at r_c, 6 valley(s): kinetic 0.02394, exchange -0.06744, sum -0.04350 H
crossings 6-5, 5-4, 4-3, 3-2, 2-1 valleys: 2.7376, 2.9296, 3.1914, 3.5863, 4.3258
lowest unpolarized filling at r_c: 2 valleys
lowest filling at r_c, spin free: 4 components
two components lowest for r_s: 4.5185 to 5.4502
six-valley local instability at r_s: 3.3180
Rough n-type silicon parameters
masses long., transv.: 0.92, 0.19 m0; eps: 11.7
isotropic mass: 0.3214 m0
effective Bohr radius: 1.9261 nm
effective Hartree: 63.897 meV
density at r_c: 6.392e+17 cm^-3
energy of both states at r_c: -2.779 meV
n = 2e+19 cm^-3: r_s = 1.1865
  E(1) 25.477, E(6) 1.610, E(1)-E(6) 23.867 meV
  Fermi energy, six valleys: 25.314 meV
n = 3e+17 cm^-3: r_s = 4.8111
  E(1) -3.035, E(6) -2.425, E(1)-E(6) -0.610 meV
  Fermi energy, six valleys: 1.540 meV
Neglected effects
ring correlation at r_c, 1 valley: -0.04817 H
ring correlation at r_c, 6 valleys: -0.08582 H
correlation gain of six valleys: 2.406 meV
r_s 3.739: E(1)-E(6) HF 0.00000, HF+ring 0.03766 H
r_s 4.811: E(1)-E(6) HF -0.00954, HF+ring 0.02119 H
r_s 10.000: E(1)-E(6) HF -0.01290, HF+ring 0.00362 H
r_s 20.000: E(1)-E(6) HF -0.00838, HF+ring 0.00048 H
anisotropy factor, formula: 0.9486; sampled: 0.9494
crossing with anisotropic mass, fixed shape: r_s = 3.9415, n = 5.456e+17 cm^-3
Mott-rule density: 2.187e+18 cm^-3, r_s = 2.4814
hydrogenic donor binding energy: 31.95 meV
Fermi energy at r_c, 1 valley(s): 8.418 meV = 97.7 K
Fermi energy at r_c, 6 valley(s): 2.549 meV = 29.6 K
kT at 300 K: 25.85 meV; kT ln 6: 46.32 meV
n lambda^3 / 2 at r_c, 300 K, one valley: 0.1398
smallest valley separation: 3.471 nm^-1 (a = 0.543 nm, minimum at 0.85)
intervalley exchange at r_c, upper estimate: 0.200 meV
every check passed
```
